# Spin-1 and spin-3/2 rotation matrices for a tilted Stern-Gerlach magnet: test program

```python
"""Wigner matrices d^1, d^(3/2) and tilted Stern-Gerlach probabilities.
Rydberg units (hbar=1, m_e=1/2). Closed tables are tested against: the ODE
d'=A d (symbolic), expm, diagonalisation of n.J, symmetrised spin-1/2 products.
Time integration through a gap tests the sudden and adiabatic limits;
Newton's law in SI tests the deflections."""
import itertools
from math import comb
import numpy as np
import sympy as sp
from scipy import constants as K
from scipy.linalg import expm
from scipy.integrate import solve_ivp

b = sp.symbols('b', real=True)
c, s, r2, r3 = sp.cos(b/2), sp.sin(b/2), sp.sqrt(2), sp.sqrt(3)
C, S = sp.cos(b), sp.sin(b)
table = {2: sp.Matrix([[(1+C)/2, -S/r2, (1-C)/2], [S/r2, C, -S/r2],
                       [(1-C)/2, S/r2, (1+C)/2]]),
         3: sp.Matrix([[c**3, -r3*c**2*s, r3*c*s**2, -s**3],
                       [r3*c**2*s, c*(c**2-2*s**2), -s*(2*c**2-s**2), r3*c*s**2],
                       [r3*c*s**2, s*(2*c**2-s**2), c*(c**2-2*s**2), -r3*c**2*s],
                       [s**3, r3*c*s**2, r3*c**2*s, c**3]])}   # key = 2j
prob = {2: [c**4, 2*c**2*s**2, s**4],
        3: [c**6, 3*c**4*s**2, 3*c**2*s**4, s**6]}

def spin(n):
    """Jx, Jy, Jz for j=n/2 from the ladder elements, order m=j..-j."""
    j = sp.Rational(n, 2)
    ms = [j-k for k in range(n+1)]
    Jp = sp.zeros(n+1, n+1)
    for k in range(1, n+1):
        Jp[k-1, k] = sp.sqrt(j*(j+1)-ms[k]*(ms[k]+1))
    return (Jp+Jp.T)/2, (Jp-Jp.T)/(2*sp.I), sp.diag(*ms)

def is_zero(M):
    return all(sp.simplify(sp.expand(e.rewrite(sp.exp))) == 0 for e in M)

A, Jn, dn, Pn = {}, {}, {}, {}
for n in (2, 3):
    Jx, Jy, Jz = spin(n)
    I = sp.eye(n+1)
    assert is_zero(Jx*Jy-Jy*Jx-sp.I*Jz)
    assert is_zero(Jy**3-Jy if n == 2 else (Jy**2-I/4)*(Jy**2-9*I/4))
    A[n] = (-sp.I*Jy).applyfunc(sp.expand)
    d = table[n]
    assert is_zero(d.diff(b)-A[n]*d) and is_zero(d.subs(b, 0)-I)
    assert is_zero(d.subs(b, 2*sp.pi)-(-1)**n*I)
    Jn[n] = [np.array(M.evalf().tolist(), dtype=complex) for M in (Jx, Jy, Jz)]
    dn[n] = sp.lambdify(b, d, 'numpy')
    Pn[n] = sp.lambdify(b, prob[n], 'numpy')
coef = [(3*c-c**3)/2, -2*c*s**2, 2*s+s**3/3, -4*s**3/3]    # a0, a2, b1, b3
assert is_zero(sp.eye(3)+S*A[2]+(1-C)*A[2]**2-table[2])
assert is_zero(coef[0]*sp.eye(4)-coef[1]*A[3]**2+coef[2]*A[3]
               - coef[3]*A[3]**3-table[3])

def from_halves(n, beta):
    """Rotate n spins 1/2 and project on the symmetric states."""
    u = expm(-0.5j*beta*np.array([[0, -1j], [1j, 0]]))
    U = np.eye(1)
    for _ in range(n):
        U = np.kron(U, u)
    V = np.zeros((2**n, n+1))
    for i, bits in enumerate(itertools.product((0, 1), repeat=n)):
        V[i, sum(bits)] = comb(n, sum(bits))**-0.5
    return V.T @ U @ V

for n in (2, 3):
    Jx, Jy, Jz = Jn[n]
    ms = np.diag(Jz).real
    sign = (-1.0)**np.add.outer(range(n+1), range(n+1))
    for beta in np.linspace(-3.0, 6.5, 20):
        R = expm(-1j*beta*Jy)
        assert np.allclose(dn[n](beta), R, rtol=0, atol=1e-12)
        assert np.allclose(dn[n](beta), from_halves(n, beta), rtol=0, atol=1e-12)
        assert np.allclose(R, sign*R.T, rtol=0, atol=1e-12)
        assert np.allclose(R, R[::-1, ::-1].T, rtol=0, atol=1e-12)
        nJ = np.sin(beta)*Jx+np.cos(beta)*Jz
        assert np.allclose(R @ Jz @ R.conj().T, nJ, rtol=0, atol=1e-12)
        w, V = np.linalg.eigh(nJ)                 # definition of the measurement
        P = abs(V[0, ::-1])**2
        assert np.allclose(w[::-1], ms, rtol=0, atol=1e-12)
        assert np.allclose(P, Pn[n](beta), rtol=0, atol=1e-12)
        assert abs(P @ ms-n/2*np.cos(beta)) < 1e-12
        assert abs(P @ ms**2-(P @ ms)**2-n/4*np.sin(beta)**2) < 1e-12

# ---- worked example ----
pc = K.physical_constants
Ry, a0 = pc['Rydberg constant times hc in J'][0], pc['Bohr radius'][0]
muB_SI, amu = pc['Bohr magneton'][0], pc['atomic mass constant'][0]
tu, muB = K.hbar/Ry, muB_SI/Ry
beta, Nat, g, Mu, Ekin = np.pi/3, 6400, 2.0, 14.0, 0.004
G_SI, L_SI, gap_SI = 200.0, 0.1, 1e-3
M = 0.5*Mu*amu/K.m_e
v, G, L, gap = np.sqrt(2*Ekin/M), G_SI*a0, L_SI/a0, gap_SI/a0
v_SI = np.sqrt(2*Ekin*Ry/(Mu*amu))
assert abs(v*a0/tu/v_SI-1) < 1e-8                 # unit system is consistent
T = gap/v
row = lambda x: " ".join(f"{float(e):+.6f}" for e in x)
print(f"1 Ry = {Ry:.6e} J, 1 bohr = {a0:.6e} m")
print(f"time unit hbar/Ry = {tu:.6e} s, mu_B = {muB:.6e} Ry/T")
print(f"input beta = 60 deg = {beta:.6f} rad, atoms per beam = {Nat}, g = {g}")
print(f"cos b = {np.cos(beta):.6f}, sin b = {np.sin(beta):.6f}")
ch, sh = np.cos(beta/2), np.sin(beta/2)
print(f"c = {ch:.6f}, s = {sh:.6f}, c^2 = {ch**2:.6f}, s^2 = {sh**2:.6f}")
print("a0 a2 b1 b3 =", row([x.subs(b, beta) for x in coef]))
for p in (2, 3):
    for k in range(4):
        print(f"j=3/2 A^{p} row {k+1}:", list((A[3]**p).applyfunc(sp.expand).row(k)))
for n in (2, 3):
    for k in range(n+1):
        print(f"d^({n}/2) row m'={n/2-k:+.1f}:", row(dn[n](beta)[k]))
print(f"input mass = {Mu} u = {M:.2f} (m_e=1/2), E_kin = {Ekin} Ry")
print(f"speed = {v:.6e} bohr Ry/hbar = {v_SI:.2f} m/s")
print(f"input G = {G_SI} T/m = {G:.6e} T/bohr")
print(f"input L = {L_SI} m = {L:.6e} bohr")
print(f"g mu_B G = {g*muB*G:.6e} Ry/bohr")
step = g*muB*G*L**2/(4*Ekin)
print(f"spot spacing = {step:.6e} bohr = {step*a0*1e3:.4f} mm")
for n in (2, 3):
    ms, P = np.diag(Jn[n][2]).real, np.array(Pn[n](beta))
    for m, p in zip(ms, P):
        F = -g*muB*G*m+0.0
        z = F*L**2/(4*Ekin)
        acc = -g*muB_SI*G_SI*m/(Mu*amu)           # Newton's law in SI
        sol = solve_ivp(lambda t, y: [y[1], acc], [0, L_SI/v_SI], [0, 0],
                        rtol=1e-12, atol=1e-16)
        assert abs(sol.y[0, -1]-z*a0) < 1e-11
        print(f"j={n/2} m'={m:+.1f}: P={sp.nsimplify(round(p, 12))}={p:.6f}, "
              f"N={p*Nat:.0f}, F={F:+.4e} Ry/bohr, "
              f"z={z:+.4e} bohr={z*a0*1e3:+.4f} mm")
    print(f"j={n/2}: sum P={P.sum():.6f}, mean={P @ ms:.6f} hbar, "
          f"var={P @ ms**2-(P @ ms)**2:.6f} hbar^2")
print(f"input gap = {gap_SI} m = {gap:.6e} bohr")
print(f"T = {T:.6e} hbar/Ry = {T*tu:.6e} s, Omega = {beta/T:.6e} Ry")
for Bgap in (1e-7, 1e-3):
    wT = g*muB*Bgap*T
    WT = np.hypot(wT, beta)
    q = (beta/WT)**2*np.sin(WT/2)**2
    print(f"input B_gap = {Bgap:.0e} T: omega = {g*muB*Bgap:.6e} Ry, "
          f"omega T = {wT:.5f}")
    print(f"  W T = {WT:.5f}, q = {q:.6e}")
    for n in (2, 3):
        Jx, Jy, Jz = Jn[n]
        psi0 = np.eye(n+1, dtype=complex)[0]
        rhs = lambda x, y: -1j*wT*(np.sin(beta*x)*Jx+np.cos(beta*x)*Jz) @ y
        psi = solve_ivp(rhs, [0, 1], psi0, method='DOP853',
                        rtol=1e-11, atol=1e-13).y[:, -1]   # lab frame, x=t/T
        V = np.linalg.eigh(np.sin(beta)*Jx+np.cos(beta)*Jz)[1][:, ::-1]
        Pode = abs(V.conj().T @ psi)**2
        Prot = abs(expm(-1j*(wT*Jz-beta*Jy)) @ psi0)**2
        # tolerance: accumulated integrator error over ~30 Larmor turns
        assert np.allclose(Pode, Prot, rtol=0, atol=1e-7)
        assert abs(Pode[0]-(1-q)**n) < 1e-7
        dev = np.max(abs(Pode-np.array(Pn[n](beta))))
        assert dev <= n*wT
        if wT > 100:
            assert 1-Pode[0] < n*(beta/wT)**2+1e-7
        print(f"  j={n/2}: P =", row(Pode))
        print(f"  j={n/2}: max|P-P_sudden| = {dev:.3e}, 2 j omega T = {n*wT:.4f}")
print("ALL CHECKS PASSED")
```

Output:

```
1 Ry = 2.179872e-18 J, 1 bohr = 5.291772e-11 m
time unit hbar/Ry = 4.837769e-17 s, mu_B = 4.254382e-06 Ry/T
input beta = 60 deg = 1.047198 rad, atoms per beam = 6400, g = 2.0
cos b = 0.500000, sin b = 0.866025
c = 0.866025, s = 0.500000, c^2 = 0.750000, s^2 = 0.250000
a0 a2 b1 b3 = +0.974279 -0.433013 +1.041667 -0.166667
j=3/2 A^2 row 1: [-3/4, 0, sqrt(3)/2, 0]
j=3/2 A^2 row 2: [0, -7/4, 0, sqrt(3)/2]
j=3/2 A^2 row 3: [sqrt(3)/2, 0, -7/4, 0]
j=3/2 A^2 row 4: [0, sqrt(3)/2, 0, -3/4]
j=3/2 A^3 row 1: [0, 7*sqrt(3)/8, 0, -3/4]
j=3/2 A^3 row 2: [-7*sqrt(3)/8, 0, 5/2, 0]
j=3/2 A^3 row 3: [0, -5/2, 0, 7*sqrt(3)/8]
j=3/2 A^3 row 4: [3/4, 0, -7*sqrt(3)/8, 0]
d^(2/2) row m'=+1.0: +0.750000 -0.612372 +0.250000
d^(2/2) row m'=+0.0: +0.612372 +0.500000 -0.612372
d^(2/2) row m'=-1.0: +0.250000 +0.612372 +0.750000
d^(3/2) row m'=+1.5: +0.649519 -0.649519 +0.375000 -0.125000
d^(3/2) row m'=+0.5: +0.649519 +0.216506 -0.625000 +0.375000
d^(3/2) row m'=-0.5: +0.375000 +0.625000 +0.216506 -0.649519
d^(3/2) row m'=-1.5: +0.125000 +0.375000 +0.649519 +0.649519
input mass = 14.0 u = 12760.22 (m_e=1/2), E_kin = 0.004 Ry
speed = 7.918008e-04 bohr Ry/hbar = 866.11 m/s
input G = 200.0 T/m = 1.058354e-08 T/bohr
input L = 0.1 m = 1.889726e+09 bohr
g mu_B G = 9.005288e-14 Ry/bohr
spot spacing = 2.009904e+07 bohr = 1.0636 mm
j=1.0 m'=+1.0: P=9/16=0.562500, N=3600, F=-9.0053e-14 Ry/bohr, z=-2.0099e+07 bohr=-1.0636 mm
j=1.0 m'=+0.0: P=3/8=0.375000, N=2400, F=+0.0000e+00 Ry/bohr, z=+0.0000e+00 bohr=+0.0000 mm
j=1.0 m'=-1.0: P=1/16=0.062500, N=400, F=+9.0053e-14 Ry/bohr, z=+2.0099e+07 bohr=+1.0636 mm
j=1.0: sum P=1.000000, mean=0.500000 hbar, var=0.375000 hbar^2
j=1.5 m'=+1.5: P=27/64=0.421875, N=2700, F=-1.3508e-13 Ry/bohr, z=-3.0149e+07 bohr=-1.5954 mm
j=1.5 m'=+0.5: P=27/64=0.421875, N=2700, F=-4.5026e-14 Ry/bohr, z=-1.0050e+07 bohr=-0.5318 mm
j=1.5 m'=-0.5: P=9/64=0.140625, N=900, F=+4.5026e-14 Ry/bohr, z=+1.0050e+07 bohr=+0.5318 mm
j=1.5 m'=-1.5: P=1/64=0.015625, N=100, F=+1.3508e-13 Ry/bohr, z=+3.0149e+07 bohr=+1.5954 mm
j=1.5: sum P=1.000000, mean=0.750000 hbar, var=0.562500 hbar^2
input gap = 0.001 m = 1.889726e+07 bohr
T = 2.386618e+10 hbar/Ry = 1.154591e-06 s, Omega = 4.387788e-11 Ry
input B_gap = 1e-07 T: omega = 8.508764e-13 Ry, omega T = 0.02031
  W T = 1.04739, q = 2.499912e-01
  j=1.0: P = +0.562513 +0.374991 +0.062496
  j=1.0: max|P-P_sudden| = 1.313e-05, 2 j omega T = 0.0406
  j=1.5: P = +0.421890 +0.421870 +0.140617 +0.015623
  j=1.5: max|P-P_sudden| = 1.477e-05, 2 j omega T = 0.0609
input B_gap = 1e-03 T: omega = 8.508764e-09 Ry, omega T = 203.07172
  W T = 203.07442, q = 1.897943e-05
  j=1.0: P = +0.999962 +0.000038 +0.000000
  j=1.0: max|P-P_sudden| = 4.375e-01, 2 j omega T = 406.1434
  j=1.5: P = +0.999943 +0.000057 +0.000000 +0.000000
  j=1.5: max|P-P_sudden| = 5.781e-01, 2 j omega T = 609.2151
ALL CHECKS PASSED
```
